The O-lattice equation and the spacing of a pure-misfit interface

Two crystals meet at a flat interface and their lattices do not match. In some places they are in good registry, in others in bad registry. This problem finds the places of best registry, and from them the spacing of the dislocations that take up the misfit.

The setting is two-dimensional: all vectors lie in the interface plane and are written as columns. Crystal 1 has the translation lattice L₁, made of the vectors b = S n, where the columns of S are two basis vectors and n is a pair of integers. Crystal 2 is the image of crystal 1 under the affine map

x₂ = A x₁ + t,

with A an invertible matrix and t a translation. Both lattices are imagined to fill the whole plane, undistorted. A point x has cell coordinates u₁ in crystal 1 and u₂ in crystal 2, defined by

x = S u₁,  x = A S u₂ + t.

The point is called an O-point if u₁ and u₂ differ only by integers, so that x sits at the same place within a cell of either crystal. No atom need be there.

**(a) Find the equation obeyed by all O-points. When does the translation t drop out of it?**

Solution. The definition says u₁ − u₂ = n with integer n. Multiply by S and put S n = b:

S u₂ = S u₁ − S n = x − b.

Insert this in the second expression for x:

x = A (x − b) + t.

Subtract t, multiply from the left by A⁻¹, and collect the terms in x:

A⁻¹x − A⁻¹t = x − b,

(I − A⁻¹) x = b − A⁻¹t, b in L₁.  (1)

Conversely, if x satisfies (1) for some b = S n, the same lines read backwards give u₁ − u₂ = n. Equation (1) therefore gives all the O-points and no others.

For t = 0 this is Bollmann's equation,

(I − A⁻¹) x = b.  (2)

For t ≠ 0, equation (2) still holds if the origin can be moved to a fixed point c of the map, c = A c + t. Multiplying that condition by A⁻¹ gives A⁻¹c = c + A⁻¹t, or

(I − A⁻¹) c = −A⁻¹t.

Subtracting this from (1) leaves

(I − A⁻¹)(x − c) = b.  (3)

So (2) is true for a linear map, or for an affine map whose origin is at a fixed point. It also gives the right set of O-points when t is a translation of lattice 2, because A⁻¹t is then in L₁ and only relabels b. For any other t, (1) is needed.

**(b) Write T = I − A⁻¹. What do the O-points look like when T is invertible, and when it is not?**

Solution. If det T ≠ 0, the matrix I − A = −A T is also invertible, so there is one fixed point, c = (I − A)⁻¹t. Equation (3) then gives

x = c + T⁻¹b.

The O-points form a lattice with basis T⁻¹S and cell area |det S| / |det T|. A translation of crystal 2 shifts this lattice rigidly and leaves its spacing alone. When A is close to I, T is small and the O-lattice is a magnified, and in general distorted, image of L₁.

If det T = 0, equation (1) has solutions only for those b for which b − A⁻¹t lies in the range of T. Take a square net of repeat b₁, stretched along x alone, so that A = diag(1+f, 1) with f ≠ 0. The two components of (1) are

[f/(1+f)] x = b_x − t_x/(1+f),

0 = b_y − t_y.

The second line does not contain y. If t_y is a whole multiple of b₁, it can be met, y is free, and the O-points fill parallel lines. If t_y is, say, 0.3 b₁, it cannot be met and there are no O-points at all: the rows are out of step along y everywhere. Here a translation does more than shift the pattern.

**(c) Two parallel square nets have repeats b₁ and b₂ = (1+f) b₁, with f > −1 and f ≠ 0. Find the spacing D of the O-points.**

Solution. This is pure misfit, A = (1+f) I. Then

T = I − I/(1+f) = [f/(1+f)] I,

x − c = [(1+f)/f] b.

The O-lattice is a square net parallel to the crystals. Its shortest vectors come from the shortest b, of length b₁:

D = (1+f) b₁/|f| = b₂/|f|.

Since f = (b₂ − b₁)/b₁, this is

D = b₁b₂ / |b₂ − b₁|,  1/D = |1/b₁ − 1/b₂|.  (4)

The result is the same if the crystals exchange names. As f → 0 the spacing grows without limit, because matched nets never fall out of step. The estimate b₁/|f| would leave out the factor 1+f.

One spacing holds D/b₂ = 1/|f| film repeats and D/b₁ = (1+f)/|f| substrate repeats. For f > 0 the second number is larger than the first by one; for f < 0 it is smaller by one. Neither need be an integer, which is why O-points do not in general fall on atoms. Halfway between two O-points that are neighbours along b, T(x − c) = b/2: the cell coordinates differ by half a repeat, the worst registry along that row.

**(d) What does the O-lattice say about dislocations?**

Solution. Take a vector p in the interface. Seen as a vector of crystal 2, it is the image of A⁻¹p in crystal 1. Seen as a vector of crystal 1, it is p itself. The difference, measured in crystal 1, is

B = p − A⁻¹p = T p.

This is the closure failure of a circuit that goes out along p in one crystal and back in the other; its sign depends on the sense of the circuit. If p joins neighbouring O-points, (3) gives T p = b, one lattice vector. If the misfit gathers into lines with Burgers vector b, one line crosses p, and its natural place is the bad registry between the O-points.

For pure misfit b is parallel to p, while the dislocation that separates the two O-points runs at right angles to p, and so to b. The lines are edge dislocations, in two crossing families, each of spacing D. Counting rows agrees: a length L holds about L/b₁ substrate rows and L/b₂ film rows, and by (4) these numbers differ by L/D. Each line ends one extra row.

**(e) The film is also twisted by an angle θ. Find the new spacing and the direction of the O-net, and examine the limit f = 0.**

Solution. Now A = (1+f) R(θ), with R a counter-clockwise rotation. Write a vector (x, y) as the complex number x + iy. Rotation by −θ is multiplication by e^(−iθ), so T is multiplication by

τ = 1 − e^(−iθ)/(1+f) = [1 + f − cos θ + i sin θ]/(1+f).

Its squared modulus is

|τ|² = [(1+f)² − 2(1+f) cos θ + 1]/(1+f)².

Because (1+f)² + 1 = f² + 2(1+f), the bracket equals f² + 2(1+f)(1 − cos θ). The O-vector b/τ therefore has length

D(θ) = b₁/|τ| = b₂ / √[f² + 2(1+f)(1 − cos θ)].  (5)

Dividing by τ turns the vector by minus the phase of τ. For f > 0 the O-net turns by

ψ = −arctan[ sin θ/(1 + f − cos θ) ],

opposite to the film. When θ is much smaller than f, ψ ≈ −θ/f: a small twist is magnified by 1/f.

For f = 0 and small θ ≠ 0, 1 − cos θ = 2 sin²(θ/2) gives D = b₁/[2 |sin(θ/2)|]. The phase of τ then has magnitude 90° − |θ|/2, so the O-vector is nearly perpendicular to its b. The line separating the two O-points is nearly parallel to b, and the net consists of screw dislocations.

**(f) Is A fixed by the two lattices?**

Solution. No. Let M be an integer matrix with determinant ±1. It maps the integer pairs one-to-one onto themselves, so

A′ = A S M S⁻¹

sends S n to A S (M n) and produces the same lattice 2. But A′ pairs the points of the two lattices differently, and T changes with it.

For square nets, let M be a quarter turn. The film lattice is unchanged, yet (5) with θ = 90° gives

D′ = b₂ / √[f² + 2(1+f)] = b₂ / √[1 + (1+f)²],

which is shorter than b₁. Such a net says nothing about slowly varying registry. The physical choice of A pairs the short lattice vectors of one crystal with the most nearly equal vectors of the other, which for small misfit and twist means A close to I. That choice is an input to the O-lattice method.

**(g) Apply the result to a relaxed GaSb film on GaAs(001), with the rough cubic lattice parameters set to 0.610 and 0.565 nm as inputs. How far do the neglected effects move the spacing?**

Solution. In the (001) plane the shortest lattice translations are a/2 ⟨110⟩, of length a/√2. They span a square net, so

b₁ = 0.565/√2 = 0.3995 nm,  b₂ = 0.610/√2 = 0.4313 nm,

f = 0.610/0.565 − 1 = 0.0796.

Equation (4) gives

D = 0.565 × 0.610 / (√2 × 0.045) = 5.42 nm = 54.2 Å.

One spacing holds 12.56 film repeats and 13.56 substrate repeats, and each family has about 185 lines per micrometre. The quarter-turn map of part (f) would have given 0.29 nm, less than one substrate repeat.

Since D depends on a small difference, it is sensitive to the inputs. Each change below is relative to 5.42 nm, with the other inputs held fixed.

- Rounding: moving each lattice parameter by 0.0005 nm, in opposite directions, gives 5.30 to 5.54 nm, about 2% either way.
- Incomplete relaxation: if 5% of the misfit remains as film strain, the film repeat is b₁(1 + 0.95f), and D becomes 5.68 nm, a rise of 4.9%.
- Temperature: with rough expansion coefficients of 6×10⁻⁶ per K for GaAs and 8×10⁻⁶ per K for GaSb, a fully relaxed film 500 K hotter has D = 5.36 nm, a fall of 0.9%. The size and sign depend on the difference of the two coefficients: with both equal to 6.5×10⁻⁶ per K, D would instead rise by 0.3%.
- Twist: for θ = 0.5°, (5) lowers D by only 0.6%, but the O-net turns by 6.25° relative to the substrate, in the opposite sense to the film.

A larger change comes from the type of dislocation. A line along [1,−1,0] may have Burgers vector (a/2)[101], at 60° to the line. The component that relieves misfit is the one along [110]/√2:

(a/2)(1, 0, 1)·(1, 1, 0)/√2 = a/(2√2),

half the length a/√2 of the vector. If all lines were of this kind, with relieving components of one sign, twice as many would be needed, 2.71 nm apart. The O-spacing is thus the line spacing for pure edge dislocations.

As for the real material, GaSb on GaAs(001) can be grown so that it relaxes largely through edge dislocations at the interface, roughly 5 to 6 nm apart, and the model falls in that range. Real films break the assumption of a perfect, fully relaxed edge array: some 60° lines and some residual strain remain. By the estimates above, a residual strain of 5% of the misfit would raise the mean spacing by about 5%, while 60° lines can reduce it by up to a half.

**(h) The O-lattice uses undistorted crystals. Use an elastic chain on a sinusoidal substrate to see when its spacing survives relaxation.**

Solution. Let film atom j sit at x_j = b₁(j + φ_j/2π). It is in registry when φ_j is a multiple of 2π. Springs of natural length b₂ join neighbours, and each is stretched by

x_{j+1} − x_j − b₂ = (b₁/2π)(φ_{j+1} − φ_j − δ),  δ = 2πf.

With k the spring constant and k(b₁/2π)² as the unit of energy,

E = Σ_j [ ½(φ_{j+1} − φ_j − δ)² + λ(1 − cos φ_j) ],

where λ measures the substrate corrugation. The values of λ below are chosen for illustration and are not computed for GaSb.

In the coherent state all φ_j = 0, and the energy per atom is δ²/2 = 0.1252 for the misfit of part (g). With one misfit line per N atoms, φ rises by 2π over N atoms, a mean step q = 2π/N. For λ = 0 the energy per atom is ½(q − δ)², lowest at N = 1/f, which is the O-spacing.

Weak corrugation. Treat j as a continuous variable s. Force balance is φ″ = λ sin φ. Put φ = qs + η with η small. To first order η″ = λ sin(qs), so

η = −(λ/q²) sin(qs),  φ′ = q − (λ/q) cos(qs).

The phase changes fastest where cos φ = −1, in bad registry: the misfit gathers between the O-points. The mean of cos φ, zero without relaxation, becomes the mean of −η sin(qs), which is λ/(2q²). The substrate energy is then λ − λ²/(2q²), and the mean of ½η′² adds λ²/(4q²), so

e ≈ ½(q − δ)² + λ − λ²/(4q²).

Numerical minimization of E by a quasi-Newton method at λ = 0.05, for each N from 8 to 40, gives the lowest energy per atom at N = 13, the integer nearest to 12.56. That energy is 0.0474, well below the coherent 0.1252. The mean cosine is 0.107, as the formula gives for q = 2π/13, and the largest phase step is 1.53 times the smallest. The O-spacing survives only approximately, and the lines are still broad. Setting de/dq = 0 in the formula gives q = δ − λ²/(2q³) ≈ 0.490, a best period of about 12.8 atoms rather than 12.56. The lines are then about 2% farther apart than D, because the corrugation leaves the film slightly strained.

Strong corrugation. Consider one isolated line in a coherent chain. Multiplying φ″ = λ sin φ by φ′ and integrating from the registered region, where φ = φ′ = 0, gives

½φ′² = λ(1 − cos φ),  φ′ = 2√λ sin(φ/2).

Expanding the spring term as ½φ′² − δφ′ + ½δ², the energy of the line above the coherent state is

∫ [½φ′² + λ(1 − cos φ)] ds − δ ∫ φ′ ds = ∫ φ′ dφ − 2πδ = 8√λ − 2πδ,

with φ running from 0 to 2π. In this continuum approximation, an isolated line lowers the energy only if

λ < (πδ/4)² ≈ 0.154.

At λ = 0.5 a line costs about 2.5 units. Spread over 40 atoms, this predicts 0.1252 + 2.5/40 ≈ 0.188 per atom. The minimization finds 0.187 as its lowest value for N from 8 to 40, above the coherent energy. The film then prefers to stay strained, and the O-spacing describes no lines at all.

If the layers of a film stretch together, its spring constant grows with its thickness, and λ, measured in units of that constant, falls. Within this model a thin film can therefore be coherent while a thicker one of the same misfit favours lines. Below the threshold the lines do not at once sit at the O-spacing. For a periodic array, ½φ′² = C + λ(1 − cos φ) with a constant C > 0, and the energy per atom is lowest when ∫φ′ dφ over one period equals 2πδ. The spacing this gives exceeds D by about 10% at λ = 0.10 and about 30% at λ = 0.14, and it grows without limit as λ approaches 0.154. It approaches D only for λ far below the threshold, where the lines of this chain are broad. The O-lattice supplies the line spacing of a fully relaxed interface whose lines have the Burgers vectors b of part (d). In this model, whether the interface relaxes is a question of energy; in a real film it also depends on whether dislocations can form and move.
